# Why a Band-Edge Step on a Node Makes Numerov Second Order

**Q:** I use Numerov integration for the subbands of a thin transistor channel. At the oxide interface the band edge jumps, and the jump lies on a mesh node. I gave that node the average of the two potentials, yet halving the mesh spacing cuts the energy error by four, not sixteen. What does Numerov need that the step takes away?

**A:** It needs a smooth curvature. Let the effective mass $m$ be the same on both sides, set $c=\hbar^2/2m$, and write

$$-c\psi''+V\psi=E\psi,\qquad \psi''=f\psi,\qquad f=\frac{V-E}{c}.$$

I take a real bound state with $\int\psi^2dx=1$, a fixed potential, and hard walls on nodes. With spacing $h$ and $\delta^2\psi_n=\psi_{n+1}-2\psi_n+\psi_{n-1}$, Numerov's equation is

$$\delta^2\psi_n=h^2M(f\psi)_n,\qquad Mu_n=\frac{u_{n+1}+10u_n+u_{n-1}}{12}.$$

Put the true $\psi$ into it and call the left side minus the right side the defect $\tau_n$. Where $V$ is smooth, Taylor expansion gives

$$\delta^2\psi=h^2\psi''+\frac{h^4}{12}\psi^{(4)}+\frac{h^6}{360}\psi^{(6)}+\dots$$

$$h^2M\psi''=h^2\psi''+\frac{h^4}{12}\psi^{(4)}+\frac{h^6}{144}\psi^{(6)}+\dots$$

The first two terms cancel, leaving $\tau=-h^6\psi^{(6)}/240$. This cancellation uses one Taylor series for both neighbours. At a finite step $\psi$ and $\psi'$ are continuous, but $\psi''=f\psi$ jumps (or, if $\psi=0$ there, its slope does), so no such common series exists.

**Q:** That is a fault at one place among hundreds of nodes. How does it reach the energy?

**A:** A summation identity shows its weight. Let $\phi$ be the discrete state, $E_h$ its energy and $f_h=(V-E_h)/c$, so that $\delta^2\phi=h^2M(f_h\phi)$. Define

$$g=\phi-\frac{h^2}{12}f_h\phi.$$

Since $M=1+\delta^2/12$, we have $M\phi=\phi+(h^2/12)M(f_h\phi)$, hence $Mg=\phi$. The operators $M$ and $\delta^2$ commute for states that vanish at the walls. Thus $M\delta^2g=\delta^2\phi=h^2M(f_h\phi)$, and because $M$ is invertible, $\delta^2g=h^2f_h\phi$.

Now multiply $\delta^2\psi=h^2M(f\psi)+\tau$ by $g$ and sum over the nodes. Both operators are symmetric, so they can be moved onto $g$:

$$h^2\sum f_h\phi\psi=h^2\sum\phi f\psi+\sum g\tau.$$

Since $f_h-f=-(E_h-E)/c$,

$$E_h-E=-\frac{c}{h^2}\frac{\sum g\tau}{\sum\phi\psi}
=-\frac{c}{h}\sum g\tau\,[1+O(h^2)].$$

The last form scales $\phi$ to lie close to $\psi$, for which $h\sum\phi\psi=1+O(h^2)$.

In a smooth potential about $1/h$ nodes each have a defect of order $h^6$. Their sum is of order $h^5$, and the energy error is of order $h^4$. A single defect of order $h^3$ is enough to give an energy error of order $h^2$.

**Q:** Does averaging leave such a defect?

**A:** Yes. Put the step at $x=0$, let $\pm$ mark its right and left limits, and let $\Delta$ mean right minus left. The averaged value is $\bar f=(f_++f_-)/2$. The two one-sided series are

$$\psi(\pm h)=\psi_0\pm h\psi_0'+\frac{h^2}{2}f_\pm\psi_0\pm\frac{h^3}{6}(f\psi)'_\pm+\frac{h^4}{24}(f\psi)''_\pm+\dots$$

Adding them gives

$$\delta^2\psi_0=h^2\bar f\psi_0+\frac{h^3}{6}\Delta(f\psi)'+\frac{h^4}{24}\left[(f\psi)''_++(f\psi)''_-\right]+\dots$$

On Numerov's right side, $(f\psi)(\pm h)=f_\pm\psi_0\pm h(f\psi)'_\pm+\tfrac12h^2(f\psi)''_\pm+\dots$, so

$$h^2M(f\psi)_0=h^2\bar f\psi_0+\frac{h^3}{12}\Delta(f\psi)'+\frac{h^4}{24}\left[(f\psi)''_++(f\psi)''_-\right]+\dots$$

The average has matched the $h^2$ terms, and the $h^4$ terms also agree. The $h^3$ terms do not:

$$\tau_0=\frac{h^3}{12}\left(\Delta f\,\psi_0'+\Delta f'\,\psi_0\right)+O(h^5).$$

An average carries the mean curvature, but not the difference in how $f\psi$ varies on the two sides.

The neighbours are disturbed too. Node $+1$ sees a smooth potential if $f_+$ is used at zero, but it is given $\bar f=f_+-\Delta f/2$. Node $-1$ should have $f_-$, but gets $f_-+\Delta f/2$. With the factor $h^2/12$, their defects are

$$\tau_{\pm1}=\pm\frac{h^2}{24}\Delta f\,\psi_0+O(h^6).$$

**Q:** Those are equal and opposite. Why do they not cancel?

**A:** They are weighted by $g_1$ and $g_{-1}$, which differ when the wavefunction has a slope. I will keep one order beyond the leading one.

Let $e=\phi-\psi$. Subtracting the two difference equations gives $\delta^2e=-\tau+O(h^4)$ near the step, because $e$ and $E_h-E$ are $O(h^2)$. Indeed, the opposite pair of defects shifts $e$ by $O(h^2)$, while $\tau_0$ alters the change of $e$ per node by $O(h^3)$, which adds up to $O(h^2)$ over about $1/h$ nodes. Away from the step $e$ varies smoothly, so it changes by only $O(h^3)$ per node. The opposite pair of defects makes $e$ change by $\tau_1$ from node $-1$ to $0$, and again from $0$ to $1$, up to $O(h^3)$. Hence

$$e_1-e_{-1}=2\tau_1+O(h^3)=\frac{h^2}{12}\Delta f\,\psi_0+O(h^3).$$

The Taylor series give $\psi_1-\psi_{-1}=2h\psi_0'+\tfrac12h^2\Delta f\,\psi_0+O(h^3)$. The definition of $g$ subtracts $(h^2/12)\Delta f\,\psi_0$, which removes the contribution of $e$. Therefore

$$g_1-g_{-1}=2h\psi_0'+\frac{h^2}{2}\Delta f\,\psi_0+O(h^3).$$

Adding $g_0\tau_0$ and $\tau_1(g_1-g_{-1})$ gives

$$\sum g\tau=\frac{h^3}{12}\left(2\Delta f\,\psi_0\psi_0'+\Delta f'\,\psi_0^2\right)+\frac{h^4}{48}(\Delta f)^2\psi_0^2+O(h^5).$$

With $\Delta f=\Delta V/c$ and $\Delta f'=\Delta V'/c$, the energy error is

$$E_h-E=-\frac{h^2}{12}\left(2\Delta V\,\psi_0\psi_0'+\Delta V'\,\psi_0^2\right)-\frac{h^3(\Delta V)^2\psi_0^2}{48c}+O(h^4).$$

In the $h^2$ term, half of the $\Delta V$ part comes from the step node and half from its neighbours. The bracket is the jump in $(V\psi^2)'$. The $h^2$ term is thus the endpoint error of the trapezoidal rule for $\int V\psi^2dx$, taken separately on the two sides.

**Q:** What did averaging gain, then?

**A:** It removed a first-order error. The relations above can be written as

$$-\frac{c}{h^2}M^{-1}\delta^2\phi+V\phi=E_h\phi,$$

a symmetric eigenproblem in which $V$ is diagonal. If the node value is $v$ instead of $\bar V$, one diagonal element changes by $v-\bar V$. To first order the energy changes by

$$(v-\bar V)\frac{\phi_0^2}{\sum\phi^2}\simeq h(v-\bar V)\psi_0^2.$$

A one-sided value has $v-\bar V=\pm\Delta V/2$. It gives first order when $\psi_0\ne0$.

**Q:** Can fourth order survive with the average?

**A:** It can if $\psi_0=0$. The neighbour defects then lose their $h^2$ part. The remaining $\tau_0$ is of order $h^3$, but it is weighted by $g_0=O(h^2)$, so the energy error is of order $h^4$. I tried flat pieces 1 and 2 nm wide, with their potentials chosen so that a state vanishes at the step. Halving $h$ from 0.05 to 0.025 nm gave an observed order of 4.00.

The bracket can also vanish because $\psi_0'/\psi_0=-\Delta V'/(2\Delta V)$. The $h^3$ term then remains. Conversely, a continuous potential with a jump in slope still gives second order if $\psi_0\ne0$.

**Q:** How large is this in a real channel?

**A:** Take an In2O3 channel 3 nm thick beside a 3 nm gate oxide, with the oxide at $x<0$. Rough typical parameters are a mass of $0.2m_e$, a 2 eV step, a channel field of 1 MV/cm, and relative permittivities of 9 in the channel and 18 in the oxide. Without charge at the interface, continuity of electric displacement gives 0.5 MV/cm in the oxide. Thus $\Delta V=-2$ eV and $\Delta V'=0.10-0.05=0.05$ eV/nm.

Joining Airy functions at the step, without a mesh, gives $E=298.09$ meV, $\psi_0=0.2831$ nm$^{-1/2}$ and $\psi_0'=0.8441$ nm$^{-3/2}$. So $\psi_0\psi_0'=0.2390$ nm$^{-2}$, $\psi_0^2=0.0802$ nm$^{-1}$, and the coefficient of $h^2$ is

$$-\frac{2(-2)(0.2390)+0.05(0.0802)}{12}=0.0793\ \text{eV/nm}^2.$$

The slope jump supplies just $-0.33$ of these 79.3 meV/nm². The $h^3$ coefficient is $-35.1$ meV/nm³.

Solving the Numerov eigenproblem with each node value gives these errors relative to the Airy energy:

| $h$ (nm) | average (meV) | channel value (meV) | oxide value (meV) |
|---|---:|---:|---:|
| 0.1 | 0.754 | −8.30 | 7.72 |
| 0.05 | 0.194 | −4.08 | 3.93 |
| 0.025 | 0.0490 | −2.02 | 1.99 |

At 0.1 nm the two terms of the law predict $0.793-0.035=0.758$ meV. For comparison, a uniform 1 MV/cm field across the same 6 nm, with no step, gives an error of $-9.2\times10^{-6}$ meV at that spacing.

To bring the averaged error down to 0.1 meV, the $h^2$ term requires $h\simeq\sqrt{0.1/79.3}=0.036$ nm.

**Q:** Can I recover fourth order without moving the mesh?

**A:** Yes, by treating the two sides separately. In the equations for nodes $\pm1$, use $f_\pm$ at zero. At the step itself, start on the right from

$$\psi_1-\psi_0-h\psi_0'=\int_0^h(h-t)(f\psi)(t)\,dt.$$

Replace $f\psi$ by a quadratic through $0,h,2h$, with weights $h^2(w_0,w_1,w_2)$. Matching the integrals of $1$, $t$ and $t^2$ requires

$$w_0+w_1+w_2=\frac12,\quad w_1+2w_2=\frac16,\quad w_1+4w_2=\frac1{12}.$$

Hence $w_2=-1/24$, $w_1=1/4$ and $w_0=7/24$. The left side has the same weights and the opposite sign of $h\psi_0'$. Adding the sides removes the common derivative:

$$\delta^2\psi_0=h^2\left[\frac7{24}(f_-+f_+)\psi_0+\frac{f_1\psi_1+f_{-1}\psi_{-1}}4-\frac{f_2\psi_2+f_{-2}\psi_{-2}}{24}\right]+O(h^5).$$

One defect of order $h^5$ should give an energy error of order $h^4$. This estimate assumes that the weights of the now nonsymmetric problem stay bounded. In the example the error falls from $3.3\times10^{-5}$ to $2.1\times10^{-6}$ meV between $h=0.025$ and 0.0125 nm, an observed order of 3.95.

**Q:** Would that make my device energy accurate to a microelectronvolt?

**A:** No, that is the accuracy for the model. A real interface need not have one mass, a sharp step or a hard rear wall. Changing one assumption at a time, with the other inputs fixed, moves the 298 meV level as follows:

- An oxide mass of $0.4m_e$ shifts it by $-17$ meV.
- A 4 eV rear barrier, with the free-electron mass outside, shifts it by $-22$ meV.
- Hartree screening by electrons in the lowest subband shifts it by $-32$ meV, if a sheet density of $5\times10^{12}$ cm$^{-2}$ terminates the whole channel field and the band edge at the interface is held fixed. Half that density gives $-16$ meV.
- A linear interface ramp 0.3 nm wide, centred on the original step, shifts it by $+3$ meV. The position matters: the same ramp gives $+29$ meV if it lies wholly in the channel and $-20$ meV if it lies wholly in the oxide.
- Nonparabolicity in the channel alone, with $\alpha=(1-0.2)^2/(2.9\ \text{eV})=0.22$ eV$^{-1}$ from a rough gap, shifts it by $-4$ to $-8$ meV. The estimate $-\alpha\langle(E-V)^2\rangle$ gives $-8$, and an energy-dependent mass with flux matching at the interface gives $-4$. Both grow roughly in proportion to $\alpha$.

These inputs are rough, and the shifts need not add. Each exceeds the averaged-node error at 0.1 nm. By contrast, a WKB estimate of tunnelling to the gate gives a level width of order $10^{-6}$ meV. The oxide field is about one eighth of a rough 4 MV/cm breakdown field. At 300 K and $5\times10^{12}$ cm$^{-2}$ the channel is degenerate, with the Fermi level 57 meV above the bottom of the parabolic subband against $k_BT=26$ meV, but the second subband is almost empty.

The error law itself has two limits here. A mass jump makes $\psi'$ discontinuous and calls for a flux-matching scheme. In a self-consistent calculation the mesh also alters the charge and hence $V$, so the fixed-potential coefficient need not describe the total error.
